# Stefan flow from an evaporating oxide and the ten-percent limit of dilute diffusion

An oxide lies at the bottom of a vertical column of length $L$ and evaporates into a gas B. The vapour consists of one molecular species A, and the oxide keeps its composition as it evaporates. The height $z$ runs upward from the surface, and fluxes are positive upward. The mole fraction of A is $x(z)$, with $x=x_s$ at the surface and $x=x_L<x_s$ at the mouth, where a stream of gas holds it fixed. Gas B is neither absorbed nor released by the oxide.

The gas is ideal, with uniform temperature $T$ and total pressure $P$, so its molar concentration $c=P/RT$ and number density $n=P/kT$ are uniform. The surface gas is saturated, $x_s=p_s/P$, where $p_s$ is the vapour pressure. The surface recedes so slowly that it can be treated as fixed. The flow is steady and one-dimensional. The sizes of the main departures from these assumptions are estimated in part (g).

## (a) The law of diffusion

**Treat the molecules as hard spheres and each gas as a Maxwellian distribution drifting at its own mean velocity. Find the relation between the fluxes and the gradient of $x$, and the diffusivity $D$.**

*Solution.* Let the mean velocities be $u_A$ and $u_B$, and let $\mathbf g=\mathbf v_A-\mathbf v_B$ be the relative velocity of a pair. Each component of $\mathbf g$ is Gaussian with variance $kT/m_A+kT/m_B=kT/\mu$, where $\mu=m_Am_B/(m_A+m_B)$. The mean of $g_z$ is $u=u_A-u_B$.

If $\sigma$ is the distance between centres at contact, there are $n_An_B\pi\sigma^2\langle g\rangle$ collisions per unit volume and time. Hard spheres scatter isotropically in the centre-of-mass frame, so the relative velocity after a collision averages to zero, and A loses the momentum $\mu\mathbf g$ on average. The drag on A per unit volume is therefore $n_An_B\pi\sigma^2\mu\langle g\,g_z\rangle$.

For drifts well below the thermal speed, the distribution is the undrifted one times $1+\mu g_zu/kT$. The first term averages to zero by symmetry. In the second, $g_z^2$ may be replaced by $g^2/3$:

$$\langle g\,g_z\rangle=\frac{\mu u}{3kT}\langle g^3\rangle_0 .$$

With $a=\mu/2kT$ and $\int_0^\infty g^5e^{-ag^2}dg=a^{-3}$,

$$\langle g^3\rangle_0=4\pi\left(\frac a\pi\right)^{3/2}\frac1{a^3}=\frac{4}{\sqrt\pi}\,a^{-3/2}=8\sqrt{\frac2\pi}\left(\frac{kT}\mu\right)^{3/2}.$$

The drag is thus $n_An_BK(u_A-u_B)$ with

$$K=\pi\sigma^2\mu\,\frac{\mu}{3kT}\,8\sqrt{\frac2\pi}\left(\frac{kT}{\mu}\right)^{3/2}=\frac83\sigma^2\sqrt{2\pi\mu kT}.$$

In slow steady flow, with inertia, gravity and viscous stress neglected, the partial-pressure gradient balances this drag:

$$-\frac{dp_A}{dz}=n_An_BK(u_A-u_B).$$

The equation for B has the opposite drag, so the two gradients add to zero, as uniform $P$ requires. Insert $p_A=xnkT$, $n_A=xn$ and $n_B=(1-x)n$, and divide by $nkT$:

$$-\frac{dx}{dz}=\frac{x(1-x)(u_A-u_B)}{D},\qquad D=\frac{kT}{nK}=\frac{3}{8n\sigma^2}\sqrt{\frac{kT}{2\pi\mu}}.$$

In this approximation $D$ does not depend on $x$. Multiply by $cD$ and use the molar fluxes $N_A=cxu_A$ and $N_B=c(1-x)u_B$:

$$-cD\frac{dx}{dz}=(1-x)N_A-xN_B,$$

$$N_A=x(N_A+N_B)-cD\frac{dx}{dz}.$$

The first term is drift with the mixture as a whole. The second is diffusion relative to the molar-average velocity.

## (b) The flux through a stagnant gas

**Find the flux of A and its profile.**

*Solution.* No B crosses the surface, so $N_B(0)=0$. In a steady state without gas reactions $dN_B/dz=0$, and hence $N_B=0$ throughout the column. B still has a concentration gradient and diffuses towards the oxide, but the upward drift carries it back at the same rate. This drift is the Stefan flow.

With $N_B=0$ and $N_A=N$, the law of part (a) becomes $(1-x)N=-cD\,dx/dz$. Since $N$ is constant,

$$N\int_0^Ldz=-cD\int_{x_s}^{x_L}\frac{dx}{1-x}=cD\,\bigl[\ln(1-x)\bigr]_{x_s}^{x_L},$$

$$N=\frac{cD}{L}\ln\frac{1-x_L}{1-x_s}.$$

Integrating only up to $z$ gives $\ln[(1-x)/(1-x_s)]=Nz/(cD)$. For a clean mouth, $x_L=0$, we have $NL/(cD)=-\ln(1-x_s)$, and therefore

$$1-x(z)=(1-x_s)^{1-z/L}.$$

The claim that blocking B at the surface is enough to bring it to rest everywhere was tested with a time-dependent finite-difference solution. It used $x_s=0.3605$ and $x_L=0$, started from a linear profile, and imposed $N_B=0$ at the surface alone. After a time $3L^2/D$, B was at rest throughout the column within the numerical error, and $NL/(cD)$ was 0.44712, equal to the formula's value to the digits shown.

## (c) What dilute diffusion leaves out

**The dilute formula drops the drift and takes a linear profile between the same end values. Compare its flux and surface gradient with the true ones.**

*Solution.* The dilute flux is

$$N_d=\frac{cD}{L}(x_s-x_L).$$

Divide the integral form of $N$ by it:

$$\frac N{N_d}=\frac1{x_s-x_L}\int_{x_L}^{x_s}\frac{dx}{1-x}.$$

This is the mean of $1/(1-x)$ over the interval of mole fraction. It exceeds one, so the dilute formula underestimates the flux. For $x_L=0$ the ratio rises steadily with $x_s$, because each added part of the interval has a larger integrand.

Where the mole fraction is $x$, drift carries $xN$ and diffusion carries $(1-x)N$. For $x_L=0$ the surface gradient, relative to the linear one, is

$$\frac{-x'(0)}{x_s/L}=\frac{(1-x_s)[-\ln(1-x_s)]}{x_s}.$$

This is below one, because $-\ln(1-x_s)=\int_0^{x_s}dx/(1-x)<x_s/(1-x_s)$. The drift carries vapour upward and flattens the profile near the oxide. Diffusion at the surface is therefore weaker than the dilute formula says, and the drift more than makes up the loss. At $x_s=0.3605$ the gradient ratio is 0.793 while the flux ratio is 1.240. Halfway up the column $x$ is 0.200 instead of 0.180.

Two limits show what matters. As $x_s\to0$ with $x_L=0$, $N/N_d\to1$. If instead $x_s-x_L$ is small but both lie near a value $\bar x$, then $N/N_d\to1/(1-\bar x)$ and the dilute flux is low by the fraction $\bar x$. A small difference in mole fraction is thus no guarantee of dilute behaviour; the vapour itself must be scarce.

The role of the stagnant gas appears if B instead flows down as fast as A flows up. Then $N_A+N_B=0$, the drift term vanishes, and the linear formula holds at any $x_s$ within this model.

## (d) The ten-percent limit

**Define the relative error as $\varepsilon=(N-N_d)/N$. For which surface mole fraction is it ten percent?**

*Solution.* The condition is $N_d=rN$ with $r=1-\varepsilon=0.9$. In general,

$$\frac{N_d}{N}=\frac{x_s-x_L}{\ln[(1-x_L)/(1-x_s)]},$$

which is the logarithmic mean of the mole fractions of B at the two ends. The dilute flux errs by ten percent when this mean is 0.9.

Take $x_L=0$. Expanding the logarithm gives

$$\frac{-\ln(1-x_s)}{x_s}=1+\frac{x_s}2+\frac{x_s^2}3+\dots$$

The reciprocal, to second order, is $1-x_s/2-x_s^2/3+x_s^2/4$, so

$$\varepsilon=\frac{x_s}2+\frac{x_s^2}{12}+\dots$$

The error is about half the surface mole fraction. To invert, write $x_s=2\varepsilon-x_s^2/6$ and put the leading value $2\varepsilon$ into the small term:

$$x_s\simeq2\varepsilon-\frac23\varepsilon^2 .$$

For $\varepsilon=0.1$ this gives 0.1933.

For the full root set $y=1-x_s$. The condition $1-y=-r\ln y$ gives $y=e^{-1/r}e^{y/r}$, or $ye^{-y/r}=e^{-1/r}$. Multiplication by $-1/r$ brings it to

$$qe^q=-\frac{e^{-1/r}}r,\qquad q=-\frac yr.$$

One solution is $q=-1/r$, which means $y=1$ and $x_s=0$. It entered when the condition was multiplied by $\ln y$, and it is not an error of ten percent. The other has $-1<q<0$ and belongs to the principal branch $W_0$ of the Lambert function, defined by $W_0e^{W_0}=$ argument. Since $y=-rq$,

$$x_s^*=1+rW_0\!\left(-\frac{e^{-1/r}}r\right)=0.1931\quad(r=0.9).$$

Direct substitution confirms it: $-\ln(0.8069)=0.2146$ and $0.1931/0.2146=0.900$. The monotonic ratio found in part (c) makes this nonzero root unique.

The reference flux must be named. If the error is counted relative to the dilute flux, the condition is $N=1.1N_d$, so $r=1/1.1$ and the limit falls to 0.176. Vapour at the mouth also lowers the limit: with $x_L=0.05$ and the first definition, it is $x_s=0.148$.

## (e) Mass fractions, shapes and uneven temperature

**Does the limit change if the calculation uses mass fractions, if the column is not straight, or if $cD$ varies along it?**

*Solution.* Let $M_A$ and $M_B$ be the molar masses and $\bar M=xM_A+(1-x)M_B$. The density is $\rho=c\bar M$ and the mass fraction of A is $w=xM_A/\bar M$. Then

$$1-w=\frac{(1-x)M_B}{\bar M},$$

$$\frac{dw}{dz}=M_A\frac{\bar M-x(M_A-M_B)}{\bar M^2}\frac{dx}{dz}=\frac{M_AM_B}{\bar M^2}\frac{dx}{dz}.$$

Both $w(1-w)$ and $dw/dz$ are thus $M_AM_B/\bar M^2$ times their molar counterparts. The law of part (a) becomes $w(1-w)(u_A-u_B)=-D\,dw/dz$ with the same $D$. For $u_B=0$ the mass flux $\rho wu_A$ is

$$-\frac{\rho D}{1-w}\frac{dw}{dz}=-c\bar MD\,\frac{\bar M}{(1-x)M_B}\,\frac{M_AM_B}{\bar M^2}\frac{dx}{dz}=-M_A\frac{cD}{1-x}\frac{dx}{dz}=M_AN.$$

The flux is the same, provided that $\rho$ is allowed to vary with composition. The limit, however, is a limit on mole fraction. For the heavy vapour of part (f), $x_s^*=0.193$ corresponds to a mass fraction of 0.764.

Next let the flow pass through a cross-section $A(z)$, as between concentric spheres, with a prescribed $cD$ that depends on $z$. The total rate $I=AN$ is constant, so

$$I\int_0^L\frac{dz}{A\,cD}=\ln\frac{1-x_L}{1-x_s},\qquad I_d\int_0^L\frac{dz}{A\,cD}=x_s-x_L .$$

The integral cancels from $I_d/I$, and the limit stands. A numerical solution in a spherical shell of radii 1 and 4, with $cD$ proportional to $1+0.5\sin r$, where $r$ is here the radius, gave $I/I_d=1.2402$ for $x_s=0.3605$ and $x_L=0$, as in the straight column. If the variation of $cD$ comes from temperature, this result still omits thermal diffusion, a flux driven by the temperature gradient itself. It also requires that the vapour does not condense on the way, which fails in a column that cools enough upward, as part (g) shows.

## (f) Molten molybdenum trioxide in oxygen

**Molten MoO₃ evaporates as the trimer (MoO₃)₃ into dry oxygen at 760 Torr and 1300 K, with $L=5.0$ cm and a clean mouth. Use these rough inputs: boiling temperature $T_b=1400$ K at $P_0=760$ Torr, evaporation enthalpy $H=1.6$ eV per vapour molecule, and $\sigma=0.5$ nm. Find both fluxes and the temperature at which the dilute error is ten percent.**

*Solution.* For an ideal vapour much less dense than its melt, $d\ln p_s/dT=H/(kT^2)$. With constant $H$,

$$p_s=P_0\exp\left[-\frac Hk\left(\frac1T-\frac1{T_b}\right)\right].$$

Here $H/k=1.857\times10^4$ K and the bracketed difference is $5.495\times10^{-5}$ K$^{-1}$. Hence $x_s=e^{-1.020}=0.3605$, or 274 Torr.

The molar masses 431.8 and 32.0 g/mol give a reduced mass of 29.8 g/mol. The square root in $D$ is then $2.40\times10^4$ cm/s. The concentration $c=9.374\times10^{-6}$ mol/cm³ corresponds to $n=5.645\times10^{18}$ cm$^{-3}$, so

$$D=\frac{3\times2.40\times10^4}{8\,(5.645\times10^{18})(5\times10^{-8})^2}\ \mathrm{cm^2/s}=0.64\ \mathrm{cm^2/s}.$$

With $-\ln(1-0.3605)=0.447$,

$$N=\frac{(9.374\times10^{-6})(0.638)}{5.0}\times0.447=5.35\times10^{-7}\ \mathrm{mol/(cm^2\,s)}.$$

Replacing 0.447 by 0.3605 gives $N_d=4.32\times10^{-7}$ mol/(cm² s). As mass fluxes these are 0.231 and 0.186 mg/(cm² s). The dilute result is low by 19.4 percent of the Stefan flux.

The ten-percent temperature follows from $p_s(T^*)=x_s^*P$:

$$\frac1{T^*}=\frac1{T_b}+\frac kH\ln\frac{P_0}{x_s^*P}.$$

At 760 Torr the logarithm is 1.645, and $T^*=1246$ K, where the vapour pressure is 147 Torr. At 200 Torr the same mole fraction needs less vapour, and $T^*=1143$ K. Changing $H$ by $+10$ or $-10$ percent at fixed $T_b$ moves the 760 Torr value to 1258 or 1230 K. Raising $T_b$ to 1428 K, a commonly tabulated value, at fixed $H$ moves it to 1268 K. A rough statement, for constant $D$, is therefore that dilute diffusion errs by more than ten percent above about 1250 K at atmospheric pressure.

## (g) How far the model can be trusted

**Estimate the neglected effects for these numbers, and say what they do to the flux and to the limit.**

*Solution.* The absolute flux is less certain than the ratio. Since $D\propto\sigma^{-2}$, a collision diameter larger by 10 percent lowers both fluxes by 17 percent and leaves their ratio alone.

Evaporation cools the melt. The Stefan flux removes 0.083 W/cm². If this heat is conducted through 0.5 cm of melt with an assumed conductivity of 1 W/(m K), the surface is 4.1 K colder than the base. With $cD$ held fixed, the lower vapour pressure reduces the flux by 5.5 percent, or by 5.3 percent once the smaller flux is fed back into the cooling. This overstates the loss when the surroundings are at 1300 K: radiation to a black surface supplies about 500 W/(m² K), against 200 W/(m² K) by conduction, and for an emissivity between 0.5 and 1 the reduction is only 2.5 to 1.6 percent.

The diffusivity also depends on composition beyond the approximation of part (a). Consider light molecules moving among heavy, nearly immobile ones. A molecule of speed $g$ has free path $1/(n\pi\sigma^2)$ and diffusivity $g/(3n\pi\sigma^2)$. Averaging with $\langle g\rangle=\sqrt{8kT/\pi\mu}$ and dividing by $D$ gives

$$\frac{\langle g\rangle}{3n\pi\sigma^2D}=\frac{\sqrt{8/\pi}}{3\pi}\,\frac{8\sqrt{2\pi}}3=\frac{32}{9\pi}=1.132 .$$

Oxygen among trimers comes near this case as $x\to1$, though the finite mass of the trimer lowers the ratio to about 1.11. As an assumed interpolation, let the diffusivity be $D(1+0.132x)$, and let the dilute formula keep $D$. Because $x/(1-x)=1/(1-x)-1$, the flux rises by the fraction $0.132\,(1-0.3605/0.447)$, or 2.6 percent. The limit moves from $x_s=0.193$ to 0.173. Even the second digit of 0.193 thus depends on the assumption of constant $D$. The shift itself depends on the interpolation. The full kinetic theory of hard spheres comes close to this linear form when the two species have equal diameters. For a trimer larger than oxygen, with diameters 0.65 and 0.35 nm or 0.70 and 0.30 nm at the same $\sigma$, the diffusivity rises faster at small $x$; the flux then rises by 4 to 5 percent and the limit falls to 0.157 or 0.150. For hard spheres with these masses the limit is better read as 0.15 to 0.17.

Slow surface kinetics would leave the gas undersaturated. The greatest evaporation rate is the sticking probability times the rate at which saturated vapour strikes the surface, $p_s/\sqrt{2\pi M_ART}$. With an assumed probability of 0.01, the Stefan flux needs an undersaturation of 0.25 percent. The need grows inversely with the probability.

Three flow effects are small here. The surface recedes at 0.77 µm/s for a rough melt density of 3 g/cm³; this speed times $L/D$ is $6\times10^{-4}$, which supports the steady treatment. The weight of the gas changes the pressure by less than $8\times10^{-6}$ of its value, the figure for a column filled with surface gas; with the actual profile it is about $5\times10^{-6}$. In a tube of radius 0.5 cm, wall drag makes the velocity uneven; the Taylor dispersion estimate, borrowed here as a measure of size, is 0.8 percent at the mouth, where it is largest.

Buoyancy depends on the arrangement. At equal pressure, density varies as $\bar M/T$, and the surface gas is heavy with trimer. The mouth gas would have to cool to 236 K to match its density. An isothermal column with the oxide at the bottom is therefore stably layered. Matching the two ends is not the condition for stability in a column that cools upward, however: density rises with height wherever the temperature falls faster, in relative terms, than the mean molar mass. For a linear fall in temperature and $cD\propto\sqrt T$, without thermal diffusion or condensation, this would begin at the surface once the mouth is colder than about 590 K; thermal diffusion of half to full hard-sphere strength raises that to 620–650 K. The model fails well before then. With the vapour pressure of part (f), the gas is already supersaturated once the mouth is colder than about 1230 K. With the mouth at 590 K the supersaturation would exceed 100 halfway up, and the upper two thirds of the column would lie below the melting point. The vapour then condenses on the walls or as smoke, the flux is no longer constant with height, and the onset of convection has to be found with that loss included. Sideways temperature differences, or an oxide placed above the gas, can also drive it.

A real MoO₃ melt departs from the model in several ways. Its vapour contains larger oligomers beside the trimer; an assumed 20 percent of tetramer among the vapour molecules, at equal total vapour pressure and equal diffusivity, raises the mass flux by 6.7 percent. Moisture adds volatile hydroxides, so the gas must be dry. The model also takes the 5 cm of gas to be still and isothermal, and in a furnace neither need hold. If moving gas is represented by a still film, its thickness replaces $L$: at a fixed surface temperature, a 0.5 cm film gives ten times both fluxes and the same ratio. The larger flux also cools the melt more, which lowers $x_s$ and with it both the flux and the ratio; with the heat conducted through the melt alone, as above, the surface cools by about 28 K and the flux falls by about a third. Vapour left in the passing gas does change the limit, as the value 0.148 for $x_L=0.05$ shows. The correction is large in this example because vapour makes up more than a third of the gas at the surface. For an oxide whose vapour reaches only one percent of the total pressure, the dilute error into clean gas is 0.5 percent, and the Stefan correction is smaller than the uncertainty in $D$.

The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
Temperature: 1300 K
Total pressure: 760 Torr
Column length: 5.0 cm
Boiling temperature (rough): 1400 K
Evaporation enthalpy (rough): 1.6 eV
Collision diameter (rough): 0.5 nm
Molar mass of vapour: 431.8 g/mol
Molar mass of oxygen: 32.0 g/mol
Vapour pressure: 274 Torr
Surface mole fraction: 0.3605
Gas concentration: 9.374e-06 mol/cm3
Diffusivity: 0.638 cm2/s
Diffusion time L^2/D: 39.2 s
Stefan molar flux: 5.352e-07 mol/(cm2 s)
Dilute molar flux: 4.316e-07 mol/(cm2 s)
Stefan mass flux: 0.2311 mg/(cm2 s)
Dilute mass flux: 0.1864 mg/(cm2 s)
Stefan/dilute flux: 1.2402
Same ratio, shell with variable cD: 1.2402
Dilute error / true flux: 19.4 %
Transient run, final N L/(c D): 0.44712
Formula N L/(c D): 0.44712
Surface slope / linear slope: 0.7930
Mid-column x, Stefan: 0.2003
Mid-column x, dilute: 0.1803
Critical x_s, N_d = 0.9 N: 0.19310
Critical x_s, two-term series: 0.19333
Critical x_s, N = 1.1 N_d: 0.17613
Critical x_s with x_L = 0.05: 0.1482
Mass fraction at critical x_s: 0.764
Critical vapour pressure: 147 Torr
Critical temperature, 760 Torr: 1246 K
Critical temperature, 200 Torr: 1143 K
Dilute error at x_s = 0.01: 0.50 %
Dilute error at x_s = 0.05: 2.52 %
Dilute error at x_s = 0.10: 5.09 %
Dilute error at x_s = 0.20: 10.37 %
Dilute error at x_s = 0.50: 27.87 %
Critical T, enthalpy +10%: 1258 K
Critical T, enthalpy -10%: 1230 K
Flux change, diameter +10%: -17.4 %
Evaporative heat flux: 0.0826 W/cm2
Cooling, 0.5 cm melt, 1 W/(m K): 4.1 K
Flux change by cooling: -5.5 %
Undersaturation, sticking 0.01: 0.25 %
Mass flux change, 20% tetramer: 6.7 %
Lorentz-limit excess of D: 13.2 %
Flux change, D linear in x: 2.6 %
Critical x_s, D linear in x: 0.1733
Wall-drag size, radius 0.5 cm: 0.76 %
Recession, melt 3 g/cm3: 0.77 um/s
Recession speed * L/D: 6.0e-04
Mouth T for equal end densities: 236 K
Hydrostatic drop / pressure: 8.0e-06
```
